# Why a Deep Trench Floor Looks Dark in Electron Microscopy: verification in Python

```python
# Result under test: electrons emitted by the cosine law from the midline of
# the floor of a long trench (width w, depth h, vertical absorbing walls)
# leave through the mouth with probability w / sqrt(w^2 + 4 h^2).
# Also tested: the profile across the floor, escape from the walls, and the
# size of effects that the straight-line model leaves out.
# Lengths in nm, energies in eV, potentials in V.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

width, depth, length = 100.0, 400.0, 5000.0
energy = 3.0               # kinetic energy of a secondary electron
field_MV_cm = 0.01         # extraction field above the sample
beam_half_angle = 0.010    # rad
reemission = 0.2           # assumed chance of re-emission per hit, wall or floor
yield_floor, backscatter, yield_wall = 1.0, 0.3, 1.5   # assumed yields
floor_charge = 1.0         # assumed floor potential above the mouth
taper = np.radians(1.0)    # assumed tilt of each wall, opening upward


def centre_fraction(w, h):
    return w / np.sqrt(w**2 + 4 * h**2)


def floor_fraction(x, w, h):
    a, b = w / 2 - x, w / 2 + x
    return 0.5 * (a / np.hypot(a, h) + b / np.hypot(b, h))


def wall_fraction(d, w):
    return 0.5 * (1 - d / np.hypot(d, w))


def angular_integral(w, h):
    """Cosine law integrated over the polar angles that clear the walls."""
    value, _ = dblquad(lambda th, ph: np.cos(th) * np.sin(th) / np.pi,
                       0, np.pi / 2, 0,
                       lambda ph: np.arctan2(w / 2, h * np.cos(ph)))
    return 4 * value


def mouth_integral(x, w, h, half_length=np.inf):
    """Cosine law integrated over the area of the mouth, lengths over h."""
    def strip(u):
        return 2 * quad(lambda y: 1 / (np.pi * (1 + u**2 + y**2)**2),
                        0, half_length / h)[0]
    return quad(strip, (-w / 2 - x) / h, (w / 2 - x) / h)[0]


# Central formula against the angular definition, shallow to deep
for ratio in (0.1, 0.5, 1, 2, 4, 8):
    assert abs(angular_integral(1, ratio) - centre_fraction(1, ratio)) < 1e-6
f0 = centre_fraction(width, depth)
f0_angular = angular_integral(width, depth)
deep_approx = width / (2 * depth) * (1 - width**2 / (8 * depth**2))
assert abs(deep_approx / f0_angular - 1) < 1e-3

# Floor profile: the centre is its brightest point
positions = np.array([0.0, 12.5, 25.0, 37.5, 50.0])
profile = np.array([mouth_integral(x, width, depth) for x in positions])
assert np.allclose(profile, floor_fraction(positions, width, depth), atol=1e-7)
assert np.all(np.diff(profile) < 0)
nodes, weights = np.polynomial.legendre.leggauss(8)
mean_direct = 0.5 * sum(g * mouth_integral(n * width / 2, width, depth)
                        for n, g in zip(nodes, weights))
mean_floor = np.sqrt(1 + (depth / width)**2) - depth / width
assert abs(mean_direct - mean_floor) < 1e-7
finite = mouth_integral(0, width, depth, length / 2)
assert 0 < 1 - finite / f0 < 0.01

# Grid of directions; the cosine law makes sin^2(theta) uniform
N = 1200
mid = (np.arange(N) + 0.5) / N
u, phi = np.meshgrid(mid, mid * np.pi / 2, indexing="ij")
nx, nz = np.sqrt(u) * np.cos(phi), np.sqrt(1 - u)
# Uniform emission in solid angle makes cos(theta) uniform instead
iso_slope = np.sqrt(1 - u**2) * np.cos(phi) / u
isotropic_count = np.mean(iso_slope * depth < width / 2)
isotropic = 2 / np.pi * np.arctan(width / (2 * depth))
assert abs(isotropic_count - isotropic) < 1e-3   # grid edge error
assert isotropic < f0

# Tapered walls: follow each ray at many heights
clear = np.ones_like(u, dtype=bool)
for y in np.linspace(0, depth, 41)[1:]:
    clear &= nx / nz * y < width / 2 + y * np.tan(taper)
top_width = width + 2 * depth * np.tan(taper)
f_taper = centre_fraction(top_width, depth)
assert abs(clear.mean() - f_taper) < 1e-3        # grid edge error


# Charged floor: uniform retarding field along the depth. This needs walls whose
# potential falls with height in the same way; grounded walls give another field
def charged_fraction(q):
    """q = potential energy climbed from floor to mouth / kinetic energy"""
    rest = nz**2 - q
    flight = 2 * depth / (nz + np.sqrt(np.maximum(rest, 0)))
    return np.mean((rest > 0) & (nx * flight < width / 2))


q = floor_charge / energy
time_direct = quad(lambda s: 1 / np.sqrt(0.81 - q * s), 0, 1)[0]
assert abs(time_direct - 2 / (0.9 + np.sqrt(0.81 - q))) < 1e-9
assert abs(charged_fraction(0) - f0) < 1e-3      # grid edge error
f_charged = charged_fraction(q)
assert f_charged < f0

# Random walk in three dimensions: cosine re-emission at every surface hit
rng = np.random.default_rng(7)
rays = 300000
half = width / 2
x, z = np.zeros(rays), np.zeros(rays)
side = np.zeros(rays)      # 0 floor, -1 left wall, +1 right wall
escaped = []               # number leaving after 0, 1, 2, ... hits
for _ in range(20000):
    s2 = rng.random(x.size)
    along = np.sqrt(s2) * np.cos(2 * np.pi * rng.random(x.size))
    normal = np.sqrt(1 - s2)
    dx = np.where(side == 0, along, -side * normal)
    dz = np.where(side == 0, normal, along)
    to_wall = (half * np.sign(dx) - x) / dx
    to_end = np.where(dz > 0, depth - z, -z) / dz
    ends = to_end < to_wall
    out = ends & (dz > 0)
    escaped.append(out.sum())
    x = np.where(ends, x + dx * to_end, half * np.sign(dx))
    z = np.where(ends, 0.0, z + dz * to_wall)
    side = np.where(ends, 0.0, np.sign(dx))
    x, z, side = x[~out], z[~out], side[~out]
    if x.size == 0:
        break
share = np.array(escaped) / rays
assert abs(share.sum() - 1) < 1e-12   # without absorption all leave
assert abs(share[0] - f0) < 5 * np.sqrt(f0 / rays)


def first_hit_density(y):
    """Both walls together, y = height above the floor"""
    return half * y / (half**2 + y**2)**1.5


hits = quad(first_hit_density, 0, depth)[0]
assert abs(hits - (1 - f0)) < 1e-7
one_hit = quad(lambda y: first_hit_density(y)
               * wall_fraction(depth - y, width), 0, depth)[0]
assert abs(share[1] - one_hit) < 5 * np.sqrt(one_hit / rays)
f_reemit = np.sum(share * reemission**np.arange(share.size))
wall_signal = backscatter * yield_wall / yield_floor * one_hit


# Extraction field: a slit in a thin grounded plate bounds the trench
def slit_potential(xs, zs):
    """Unit half-width and unit far field above the plate"""
    root = np.sqrt(complex(xs, zs)**2 - 1)
    return 0.5 * (zs + abs(root.imag))


e = 1e-3
for xs, zs in ((0.3, -0.4), (0.2, 0.0), (1.5, 0.7), (0.0, 0.5)):
    lap = (slit_potential(xs + e, zs) + slit_potential(xs - e, zs)
           + slit_potential(xs, zs + e) + slit_potential(xs, zs - e)
           - 4 * slit_potential(xs, zs)) / e**2
    assert abs(lap) < 1e-4
assert abs(slit_potential(1.5, 0.0)) < 1e-12
assert abs(slit_potential(0.0, 200.0) / 200 - 1) < 1e-4
assert 0 < slit_potential(0.0, -200.0) < 0.01
field_V_nm = field_MV_cm * 1e8 * 1e-9
mouth_potential = field_V_nm * half * slit_potential(0.0, 0.0)
assert abs(mouth_potential - field_V_nm * width / 4) < 1e-12

wavelength = const.h / np.sqrt(2 * const.m_e * energy * const.e) * 1e9
accept_angle = np.arctan(width / (2 * depth))
beam_radius = depth * np.tan(beam_half_angle)
assert beam_radius < half and wavelength / width < accept_angle

print(f"trench width w: {width:.0f} nm")
print(f"trench depth h: {depth:.0f} nm")
print(f"trench length: {length:.0f} nm")
print(f"t = w/(2h): {width / (2 * depth):.4f}")
print(f"acceptance half-angle across trench: {np.degrees(accept_angle):.2f} deg")
print(f"centre escape fraction, formula: {f0:.5f}")
print(f"centre escape fraction, angular integral: {f0_angular:.5f}")
print(f"deep-trench approximation: {deep_approx:.5f}")
print(f"centre signal / open top: {100 * f0:.1f} %")
for ratio in (0.5, 1, 2, 4, 8):
    print(f"fraction at h/w = {ratio}: {centre_fraction(1, ratio):.4f}")
for pos, val in zip(positions, profile):
    print(f"floor fraction at x = {pos:.1f} nm: {val:.5f}")
print(f"floor mean fraction: {mean_floor:.5f}")
print(f"corner / centre: {profile[-1] / profile[0]:.4f}")
print(f"fraction for uniform solid-angle emission: {isotropic:.4f}")
print(f"finite length lowers fraction by: {100 * (1 - finite / f0):.2f} %")
print(f"assumed wall taper: {np.degrees(taper):.1f} deg")
print(f"mouth width with taper: {top_width:.1f} nm")
print(f"fraction with taper: {f_taper:.4f}")
print(f"taper changes fraction by: {100 * (f_taper / f0 - 1):+.1f} %")
print(f"random walk, direct escape: {share[0]:.4f}")
print(f"random walk, escape after one hit: {share[1]:.4f}")
print(f"integral, escape after one hit: {one_hit:.4f}")
print(f"random walk, total escape without absorption: {share.sum():.4f}")
print(f"assumed re-emission probability: {reemission:.1f}")
print(f"fraction with diffuse re-emission, random walk: {f_reemit:.4f}")
print(f"that random-walk fraction relative to formula without re-emission: {100 * (f_reemit / f0 - 1):+.1f} %")
print(f"assumed floor secondary yield: {yield_floor:.1f}")
print(f"assumed backscatter yield: {backscatter:.1f}")
print(f"assumed wall yield per backscattered hit: {yield_wall:.1f}")
print(f"added wall signal from first hits / open-top secondaries: {wall_signal:.4f}")
print(f"added wall signal from first hits / direct signal: {100 * wall_signal / f0:.1f} %")
print(f"secondary energy: {energy:.1f} eV")
print(f"assumed floor charging: {floor_charge:.1f} V")
print(f"fraction with charged floor, uniform field: {f_charged:.4f}")
print(f"charging with uniform field changes fraction by: {100 * (f_charged / f0 - 1):+.0f} %")
print(f"extraction field: {field_MV_cm:.2f} MV/cm")
print(f"upper bound of mouth-centre potential: {mouth_potential:.3f} V")
print(f"that potential / energy: {100 * mouth_potential / energy:.2f} %")
print(f"beam half-angle: {1000 * beam_half_angle:.0f} mrad")
print(f"beam radius at floor, focus at top: {beam_radius:.1f} nm")
print(f"electron wavelength: {wavelength:.3f} nm")
print(f"diffraction spread beyond the mouth, wavelength / w: {np.degrees(wavelength / width):.2f} deg")
print("all good")
```

Printed output:

```
trench width w: 100 nm
trench depth h: 400 nm
trench length: 5000 nm
t = w/(2h): 0.1250
acceptance half-angle across trench: 7.13 deg
centre escape fraction, formula: 0.12403
centre escape fraction, angular integral: 0.12403
deep-trench approximation: 0.12402
centre signal / open top: 12.4 %
fraction at h/w = 0.5: 0.7071
fraction at h/w = 1: 0.4472
fraction at h/w = 2: 0.2425
fraction at h/w = 4: 0.1240
fraction at h/w = 8: 0.0624
floor fraction at x = 0.0 nm: 0.12403
floor fraction at x = 12.5 nm: 0.12386
floor fraction at x = 25.0 nm: 0.12333
floor fraction at x = 37.5 nm: 0.12247
floor fraction at x = 50.0 nm: 0.12127
floor mean fraction: 0.12311
corner / centre: 0.9777
fraction for uniform solid-angle emission: 0.0792
finite length lowers fraction by: 0.17 %
assumed wall taper: 1.0 deg
mouth width with taper: 114.0 nm
fraction with taper: 0.1410
taper changes fraction by: +13.7 %
random walk, direct escape: 0.1230
random walk, escape after one hit: 0.0356
integral, escape after one hit: 0.0355
random walk, total escape without absorption: 1.0000
assumed re-emission probability: 0.2
fraction with diffuse re-emission, random walk: 0.1330
that random-walk fraction relative to formula without re-emission: +7.2 %
assumed floor secondary yield: 1.0
assumed backscatter yield: 0.3
assumed wall yield per backscattered hit: 1.5
added wall signal from first hits / open-top secondaries: 0.0160
added wall signal from first hits / direct signal: 12.9 %
secondary energy: 3.0 eV
assumed floor charging: 1.0 V
fraction with charged floor, uniform field: 0.0976
charging with uniform field changes fraction by: -21 %
extraction field: 0.01 MV/cm
upper bound of mouth-centre potential: 0.025 V
that potential / energy: 0.83 %
beam half-angle: 10 mrad
beam radius at floor, focus at top: 4.0 nm
electron wavelength: 0.708 nm
diffraction spread beyond the mouth, wavelength / w: 0.41 deg
all good
```
